# Symmetry of strain coupling to X2- distortions in fluorite HfO2

Suppose the energy of cubic HfO2 is expanded in strain and oxygen displacement, and a term $e_{xy}q_xq_y$ is included because it looks like a natural shear coupling. The model then shears any region where two distortion patterns coexist, such as a domain wall, for a reason the perfect crystal does not supply. If a term linear in the distortion is included instead, the tetragonal strain reverses when every oxygen displacement reverses. The crystal permits neither. The candidate terms are taken here one at a time and then weighed.

## The three arms and how they move

Place a cation at the origin of a cubic cell of edge $a$. The oxygens sit where each coordinate is $a/4$ or $3a/4$. The three arms of the X2- distortion displace them by

$$
\begin{aligned}
u_x&=q_x\sin(2\pi y/a)\sin(2\pi z/a),\\
u_y&=q_y\sin(2\pi z/a)\sin(2\pi x/a),\\
u_z&=q_z\sin(2\pi x/a)\sin(2\pi y/a).
\end{aligned}
$$

Every sine is $\pm1$ at an oxygen, so $|q_i|$ is a displacement. Atoms are at $(1+e)(\mathbf R+\mathbf u)$, with $e$ a homogeneous symmetric strain and $e_{xy}$ its tensor component. Energies are per 12-atom cubic cell. The couplings sought are linear in $e$ and at most quadratic in $q$.

Translate the crystal by $(a/2)(0,1,1)$. Sines of $y$ and $z$ change sign, while those of $x$ do not. Arm $x$ contains two reversed sines; arms $y$ and $z$ contain one each. Hence

$$(q_x,q_y,q_z)\rightarrow(q_x,-q_y,-q_z).$$

The translations $(a/2)(1,0,1)$ and $(a/2)(1,1,0)$ likewise preserve only $q_y$ and only $q_z$. Homogeneous strain is unchanged by all of them.

## Contribution 1: terms linear in one arm

Each $q_i$ is reversed by two of these translations. A term $e\,q_i$ would change sign although the crystal energy cannot, so its coefficient is zero for every strain component.

## Contribution 2: products of different arms

The first translation reverses $q_xq_y$ and $q_zq_x$; the second reverses $q_yq_z$. Translations therefore forbid these products from coupling to any homogeneous strain, normal or shear.

For shear there is a second obstacle. Rotate by $180^\circ$ about the $x$ axis through the cation, so that $(x,y,z)\rightarrow(x,-y,-z)$. In arm $x$ two sines reverse and the displacement direction does not. In arms $y$ and $z$ one sine reverses and so does the displacement direction. All three $q_i$ are unchanged, whereas $e_{xy}\rightarrow-e_{xy}$ and $e_{zx}\rightarrow-e_{zx}$. The corresponding rotation about $y$ preserves every $q_i$ and reverses $e_{yz}$. No polynomial in X2- amplitudes alone can therefore couple linearly to shear.

Why, then, credit translations? Rotate instead about a parallel axis through the oxygen at $(a/4)(1,1,1)$. Now $y\rightarrow a/2-y$ and $z\rightarrow a/2-z$, and the sines do not change. Only the displacement directions do:

$$(q_x,q_y,q_z)\rightarrow(q_x,-q_y,-q_z),\qquad e_{xy}\rightarrow-e_{xy}.$$

The product $e_{xy}q_xq_y$ survives. Symmetry around an oxygen allows the shear term; adding either the lattice translations or the rotation about a cation removes it. The two viewpoints agree: rotating about the cation axis and then the oxygen axis takes $y\rightarrow-y\rightarrow a/2+y$, and similarly for $z$, which is the translation used above.

## Contribution 3: squares of one arm

Squares survive every translation. The cation rotations remove $e_{xy}q_i^2$ and its relatives, leaving nine terms $m_{ij}e_{ii}q_j^2$. A threefold rotation permutes the axes cyclically, so $m_{xx}=m_{yy}=m_{zz}$, $m_{xy}=m_{yz}=m_{zx}$ and $m_{yx}=m_{zy}=m_{xz}$. A fourfold rotation about $z$ exchanges $e_{xx}$ with $e_{yy}$ and $q_x^2$ with $q_y^2$, so $m_{xy}=m_{yx}$. Two constants remain:

$$
F_c=\sum_i e_{ii}\left[g_1q_i^2+g_2(q_j^2+q_k^2)\right],
$$

where $i,j,k$ are all different. Inversion also permits these terms, since it reverses $q_i$ but not $q_i^2$ or $e$. Counting invariants over all 192 operations of the cubic cell gives the same two couplings and no others at this order.

## The shear term oxygen by oxygen

The cancellation can be seen in a bond model. An oxygen has four cation neighbours at distance $r$, with bond vectors $\mathbf d$ satisfying $d_x^2=d_y^2=d_z^2=r^2/3$. Let $\mathbf v=\mathbf d+\mathbf u$. Under shear the squared bond length is

$$w=|(1+e)\mathbf v|^2=|\mathbf v|^2+4e_{xy}v_xv_y+O(e^2),$$

the factor 4 combining the 2 from squaring with the equal entries $e_{xy}$ and $e_{yx}$. Write the bond energy $\phi(r)$ as $f(w)$, with $f_n$ its $n$th derivative in $w$. The part linear in shear is $4e_{xy}f_1v_xv_y$. Its coefficient of $u_xu_y$ is the mixed derivative at $\mathbf u=0$:

$$
\begin{aligned}
\partial_{v_x}(f_1v_xv_y)&=f_1v_y+2f_2v_x^2v_y,\\
\partial_{v_y}\partial_{v_x}(f_1v_xv_y)&=f_1+2f_2(v_x^2+v_y^2)+4f_3v_x^2v_y^2.
\end{aligned}
$$

Insert $\mathbf v=\mathbf d$, multiply by 4 and sum four bonds:

$$\Lambda=16\left[f_1+\tfrac43r^2f_2+\tfrac49r^4f_3\right].$$

With $h=\phi'/r$ and $d/dw=(2r)^{-1}d/dr$, one has $f_1=h/2$, $f_2=h'/(4r)$ and $f_3=(rh''-h')/(8r^3)$. Thus

$$
\Lambda=8h+\left(\tfrac{16}{3}-\tfrac89\right)rh'+\tfrac89r^2h''
=8h+\tfrac{40}{9}rh'+\tfrac89r^2h''.
$$

Only squares of bond components enter, so both orientations of the tetrahedron have the same $\Lambda$. But at an oxygen

$$u_xu_y=q_xq_y\sin(2\pi x/a)\sin(2\pi y/a),$$

because $\sin^2(2\pi z/a)=1$. Four oxygens contribute $+\Lambda e_{xy}q_xq_y$ and four contribute $-\Lambda e_{xy}q_xq_y$. Each local term is present; the sum vanishes.

For a repulsion $\phi=(1500\ \mathrm{eV})\exp(-r/0.035\ \mathrm{nm})$ at $r=0.220$ nm, $\Lambda=-8.60\times10^3$ eV/nm$^2$. Direct energy differences gave $\pm\Lambda$ at the eight sites, within the 0.3% relative tolerance of the test.

Making one oxygen per cell different spoils the pairing. If the cation bonds of the oxygen at $(a/4)(1,1,1)$ are 10% stronger, the remainder is $0.10\Lambda=-860$ eV/nm$^2$; at an oxygen whose local term is $-\Lambda$ the remainder has the opposite sign. The special oxygen also releases shear terms linear in one arm, such as $e_{yz}q_x$ with coefficient 90 eV/nm. For displacements near 0.03 nm this linear term is more than three times the product term. Strengthening the bonds of the cation at the origin by 10% leaves no shear term, as the twofold axes through that cation require, but it releases $e_{zz}q_xq_y$ with coefficient $-1.98\times10^3$ eV/nm$^2$. An ordered defect thus permits different couplings according to its site.

## Weighing the allowed strain terms

For arm $z$ alone, take the Landau energy

$$
\begin{aligned}
F={}&-Aq^2+Bq^4+q^2[g_1e_{zz}+g_2(e_{xx}+e_{yy})]\\
&+\tfrac V2\left[(C_{11}-C_{12})\sum_i e_{ii}^2+C_{12}T^2\right],
\end{aligned}
$$

where $V=a^3$ and $T=e_{xx}+e_{yy}+e_{zz}$. With no external stress, differentiation gives

$$
\begin{aligned}
V[(C_{11}-C_{12})e_{zz}+C_{12}T]&=-g_1q^2,\\
V[(C_{11}-C_{12})e_{xx}+C_{12}T]&=-g_2q^2,
\end{aligned}
$$

and the same second equation for $e_{yy}$. Subtract the two, or add all three:

$$
\tau\equiv e_{zz}-e_{xx}=-\frac{(g_1-g_2)q^2}{V(C_{11}-C_{12})},\qquad
T=-\frac{(g_1+2g_2)q^2}{V(C_{11}+2C_{12})}.
$$

At equilibrium the elastic energy is minus half the coupling energy, so their sum is $\frac12q^2(g_1e_{zz}+2g_2e_{xx})$. Using $e_{zz}=(T+2\tau)/3$ and $e_{xx}=(T-\tau)/3$, this equals $-\Delta B\,q^4$ with

$$
\Delta B=\frac{(g_1-g_2)^2}{3V(C_{11}-C_{12})}
+\frac{(g_1+2g_2)^2}{6V(C_{11}+2C_{12})}.
$$

The first part comes from tetragonal shape, the second from volume. If $g_1=g_2$, the shape change disappears but the volume change can remain.

Take rough HfO2-like inputs: $a=0.508$ nm, $C_{11}=550$ GPa, $C_{12}=100$ GPa, $A=900$ eV/nm$^2$, $B=6.5\times10^5$ eV/nm$^4$, $g_1=-11000$ eV/nm$^2$ and $g_2=-1000$ eV/nm$^2$. Then $\Delta B=1.36\times10^5$ eV/nm$^4$, about two thirds from shape and one third from volume. With $B_*=B-\Delta B=5.14\times10^5$ eV/nm$^4$, minimizing $-Aq^2+B_*q^4$ gives

$$q_0=\sqrt{A/(2B_*)}=0.0296\ \mathrm{nm},\qquad A^2/(4B_*)=0.394\ \mathrm{eV/cell}.$$

The strains are $e_{zz}=2.2\%$ and $e_{xx}=-0.2\%$, so $\tau=2.4\%$ and $c/a=1.024$. With strain held at zero the well depth would be $A^2/(4B)=0.31$ eV/cell.

A further term $D(q_x^2q_y^2+q_y^2q_z^2+q_z^2q_x^2)$, with $D=2.0\times10^6$ eV/nm$^4$, keeps the arms apart. At the minimum, a small $q_x^2$ has coefficient $-A+Dq_0^2+g_1e_{xx}+g_2(e_{yy}+e_{zz})\approx+850$ eV/nm$^2$. The single-arm state is therefore stable against mixing.

## A second case: a clamped film

Now hold $e_{xx}=e_{yy}=\eta$ and leave $e_{zz}$ free. The coupling is $q^2(Ge_{zz}+P\eta)$, where $(G,P)=(g_1,2g_2)$ for the out-of-plane arm $z$ and $(g_2,g_1+g_2)$ for the in-plane arm $x$. The terms containing $e_{zz}$ are

$$\tfrac12VC_{11}e_{zz}^2+(2VC_{12}\eta+Gq^2)e_{zz}.$$

Their minimum is $-(2VC_{12}\eta+Gq^2)^2/(2VC_{11})$. Expanding the square and dropping the part without $q$ gives

$$
F=-(A-\kappa\eta)q^2+B_fq^4,\quad
\kappa=P-\frac{2GC_{12}}{C_{11}},\quad
B_f=B-\frac{G^2}{2VC_{11}},
$$

with minimum $-(A-\kappa\eta)^2/(4B_f)$, measured from the equally strained cubic film.

At $\eta=0$ the energies are $-0.393$ eV/cell for arm $z$ and $-0.312$ eV/cell for arm $x$. Arm $z$ gains more because its strong coupling $g_1$ acts on the free strain. For tension, $\kappa_z=-2000+4000=2000$ eV/nm$^2$, whereas $\kappa_x=-12000+364\approx-11600$ eV/nm$^2$. Tension weakens arm $z$ and strengthens arm $x$. At $\eta=1\%$ the energies are $-0.376$ and $-0.398$ eV/cell, and the order has reversed. Equating the two minima places the crossover at $\eta=0.79\%$.

## Limits of the result and the real material

The shear rule concerns homogeneous strain and uniform amplitudes in a crystal with its fluorite symmetry. A domain wall may still shear, for two different reasons. The amplitudes vary there, and gradient terms such as $e_{xy}(\partial_xq_z)(\partial_yq_z)$ are permitted; this one needs a wall inclined to both $x$ and $y$. The allowed couplings also shear a (110) wall between arms $x$ and $y$ by themselves. The domains fix the in-wall strains $e_{zz}$ and $(e_{xx}+e_{yy})/2-e_{xy}$, so any relaxation of $e_{xx}+e_{yy}$ brings $e_{xy}$ with it: $e_{xy}=-(g_1+g_2)(q_x^2+q_y^2-q_0^2)/[2V(C_{11}+C_{12}+2C_{44})]$. With $C_{44}=80$ GPa this is $-0.4\%$ where $q_x=q_y=q_0/2$. Relaxing stable zone-centre displacements cannot evade the rule, because the relaxed energy keeps all the translations and rotations used above. An ordered defect that removes both those translations and the twofold axes through the cations, as the special oxygen does, can evade it, and so can a further zone-boundary mode; the special cation removes translations but keeps its axes and releases no shear. Terms such as $e_{xy}^2q_z^2$ are also permitted; they change the shear stiffness without producing spontaneous shear at this order.

The Landau inputs were chosen so that displacement and $c/a$ fall near rough values for tetragonal HfO2; they are not predictions. Nor does the repulsive-bond model supply them: with an added O–O repulsion it gives $g_1>0$ and $g_2<0$, hence $c/a<1$. Symmetry fixes which constants exist, not their signs. Bulk HfO2 is monoclinic at room temperature, and the ferroelectric phase used in memory capacitors needs polar displacements absent here. Real films also contain grains and domains, so the single-arm crossover is not a design value. In a film twinned between arms $x$ and $y$, for example, $e_{xx}-e_{yy}$ relaxes within each domain. This lowers $B_f$ by a further $(g_1-g_2)^2/[4V(C_{11}-C_{12})]$ and, wall energy neglected, moves the crossover to 0.40%. Of the two energies estimated next for the nonpolar arms, for thermal misfit and for an electric field, misfit gives the larger. With a rough expansion coefficient of $10^{-5}$ K$^{-1}$, cooling from 700 to 300 K on a substrate that does not contract adds 0.4% tension. Since the energy difference between arms moves by about 103 meV/cell between $\eta=0$ and 1%, this shifts it by roughly 40 meV/cell. At 3 MV/cm and relative permittivity 30, the dielectric energy scale is 9 meV/cell; only its difference between arms would affect their order. A polar phase changes this ranking: a polarization of 20 $\mu$C/cm$^2$ gains $PEV\approx49$ meV/cell at the same field, more than the misfit shift. A single-cell estimate of mode fluctuation at 300 K is 0.003 nm, about 10% of $q_0$. The numerical output lists the remaining values.

## Computed results

```
Invariant counts: normal*squares, normal*products, shear*squares, shear*products
  full space group: [2, 0, 0, 0]
  translations only: [9, 0, 9, 0]
  cation site group: [2, 2, 0, 0]
  oxygen site group: [2, 0, 0, 1]
Shear invariants for q orders 1 to 8: [0, 0, 0, 0, 0, 0, 0, 0]
BOND MODEL (symmetry demonstration)
Hf-O strength 1500 eV, decay 0.035 nm, length 0.2200 nm
O-O strength 2000 eV, decay 0.030 nm, length 0.2540 nm
g1 formula / direct: 15785.9 / 15785.9 eV/nm^2
g2 formula / direct: -17143.1 / -17143.0 eV/nm^2
Local shear coefficient Lambda: -8602.8 eV/nm^2
Oxygens with positive / negative local term: 4 / 4
Total e_xy*qx*qy coefficient below 1 eV/nm^2: True
Total e_zz*qx*qy coefficient below 1 eV/nm^2: True
Bond change at one special site: 10 %
Special O: e_xy*qx*qy coefficient -860.3 eV/nm^2
Special Hf: e_zz*qx*qy coefficient -1980.9 eV/nm^2
LANDAU MODEL (rough HfO2-like inputs)
Lattice constant 0.508 nm; cell volume 0.13110 nm^3
C11, C12, C44: 550, 100, 80 GPa
A: 900 eV/nm^2; B, D: 6.500e+05, 2.000e+06 eV/nm^4
g1, g2: -11000, -1000 eV/nm^2
Quartic reduction by strain: 1.3643e+05 eV/nm^4
Relaxed quartic coefficient: 5.1357e+05 eV/nm^4
Oxygen displacement q0: 0.02960 nm
Strain e_zz, e_xx: 2.205, -0.175 %
Tetragonal strain e_zz-e_xx: 2.380 %
Trace of strain: 1.856 %
Axial ratio c/a: 1.0238
Well depth: 0.3943 eV/cell = 98.6 meV per HfO2
FILM (energies relative to the equally strained cubic film)
Zero in-plane strain, z / x arm: -0.3928 / -0.3121 eV/cell
In-plane strain 1.0 %, z / x arm: -0.3755 / -0.3980 eV/cell
Energy z minus x at that strain: 22.48 meV/cell
Crossover in-plane strain: 0.790 %
NEGLECTED EFFECTS
Bond-model coupling / linear law, small q: 0.978
Bond-model coupling / linear law, q0: 1.013
Single-cell mode quantum: 34.3 meV
Single-cell rms q at 300 / 700 K: 0.00286 / 0.00415 nm
Rough thermal expansion coefficient: 1.0e-05 1/K
Thermal strain from 300 to 700 K: 0.40 %
Field 3.0 MV/cm, rough relative permittivity 30
Dielectric polarization energy scale: 9.45 meV/cell
```
